# Boundary-diffusion creep of an oxide and its dependence on grain size

## Problem

A dense polycrystalline oxide $M_aO_b$ with grains of diameter $d$ is pulled at high temperature by a uniaxial stress $\sigma$. Matter moves along the grain boundaries, each of which acts as a diffusion layer of width $\delta$. The boundaries slide freely and create or absorb vacancies without resistance.

(a) How does the stress drive vacancies and ions along a boundary?

(b) Estimate the steady strain rate $\dot\varepsilon$ by balancing this flux against the volume that must be moved in one grain. How does the rate depend on $d$?

(c) Sharpen the numerical coefficient for a spherical grain, and compare it with that of a cubic grain.

(d) When does diffusion through the grain interior matter, and when does the law cease to be linear in stress?

(e) Evaluate the rate for fine-grained alumina at 1473 K and 100 MPa with $d=1$ µm, and judge what the model neglects.

Tension counts as positive. Grain size is constant, the surrounding oxygen pressure is uniform, and no net electric current flows.

## Solution

### (a) The flux along a boundary

Let $\sigma_n$ be the local normal tension on a boundary and $\Omega_m$ the volume of one formula unit. When one unit is inserted into the boundary, the two grains move apart and make room for $\Omega_m$. The tension does the work $\sigma_n\Omega_m$, so the chemical potential of a formula unit there is

$$\mu=\mu_0-\sigma_n\Omega_m .$$

Matter therefore flows towards boundaries in tension. Vacancies take the opposite path. Consider first a single mobile species with volume $\Omega$ per site. Removing an atom from the lattice and plating it on a boundary in tension is made easier by $\sigma_n\Omega$, so the vacancy fraction beside that boundary is

$$c_v=c_0\,e^{\sigma_n\Omega/kT}\approx c_0\left(1+\frac{\sigma_n\Omega}{kT}\right).$$

With vacancy diffusivity $D_v$, the vacancy flux per unit length across a line in the boundary is

$$J_v=-\frac{\delta D_v}{\Omega}\nabla c_v=-\frac{\delta D_b}{kT}\nabla\sigma_n,\qquad D_b=c_0D_v .$$

The atom flux is $-J_v$.

In an oxide two ions must arrive together. Their number densities are $n_M=a/\Omega_m$ and $n_O=b/\Omega_m$, their charges satisfy $az_M+bz_O=0$, and their boundary diffusivities are $D_M$ and $D_O$. Each ion responds to its electrochemical potential $\eta_i=\mu_i+z_ie\phi$:

$$J_i=-\frac{\delta D_in_i}{kT}\nabla\eta_i .$$

If formula units flow at the rate $J$, then $J_M=aJ$ and $J_O=bJ$. Inserting the densities and solving for the gradients gives

$$\nabla\eta_M=-\frac{\Omega_mkT}{\delta}\frac{J}{D_M},\qquad
\nabla\eta_O=-\frac{\Omega_mkT}{\delta}\frac{J}{D_O}.$$

Multiply the first by $a$, the second by $b$, and add. The electric potential drops out because the formula unit is neutral, and the left side becomes $\nabla\mu=-\Omega_m\nabla\sigma_n$. Hence

$$J=\frac{\delta D_a}{kT}\nabla\sigma_n,\qquad \frac1{D_a}=\frac{a}{D_M}+\frac{b}{D_O}. \tag{1}$$

The slower ion, weighted by its number in the formula, controls the flux. If oxygen is much slower, $\Omega_mD_a\to(\Omega_m/b)D_O$: the single-species result returns, with $\Omega$ equal to the volume per oxygen ion.

### (b) Flux against grain volume

Let $\theta$ be the angle between the pulling axis and the normal $\mathbf n$ of a boundary. Creep conserves volume, so the strain rate is $\dot\varepsilon$ along the axis and $-\dot\varepsilon/2$ across it. Two neighbouring grain centres, a distance $d$ apart along $\mathbf n$, separate at the speed

$$w=\dot\varepsilon d\left(\cos^2\theta-\tfrac12\sin^2\theta\right)=\dot\varepsilon d\,P_2(\cos\theta),\qquad P_2(c)=\frac{3c^2-1}{2}. \tag{2}$$

The grains are rigid in steady creep, so this opening must be filled with new oxide. Boundaries near the poles grow, and those near the equator lose matter. The change occurs where $P_2=0$, on two circles with $\cos\theta_0=1/\sqrt3$ and $\sin\theta_0=\sqrt{2/3}$.

On a sphere of radius $R=d/2$ the area element is $2\pi R^2\,dc$ with $c=\cos\theta$. The volume opened per unit time on both polar caps is

$$\dot\varepsilon d\cdot2\cdot2\pi R^2\int_{1/\sqrt3}^{1}P_2\,dc
=\dot\varepsilon\,\pi d^3\left[\frac{c^3-c}{2}\right]_{1/\sqrt3}^{1}
=\frac{\pi d^3}{3\sqrt3}\,\dot\varepsilon .$$

Each boundary is shared by two grains, so one grain accounts for half of this, $\pi d^3\dot\varepsilon/(6\sqrt3)$. The flux is shared in the same way, and the factor one half cancels from the balance.

For a first estimate, let the tension fall by $\sigma$ from pole to equator, along an arc of length $\pi d/4$. Then $|\nabla\sigma_n|\approx4\sigma/(\pi d)$. The two circles have total length $2\pi d\sin\theta_0$, so the volume carried across them per unit time is

$$\Omega_m\frac{\delta D_a}{kT}\cdot\frac{4\sigma}{\pi d}\cdot2\pi d\sqrt{\tfrac23}
=8\sqrt{\tfrac23}\;\frac{\sigma\delta D_a\Omega_m}{kT}.$$

The diameter has cancelled: a larger grain has a longer perimeter but a weaker gradient. The volume to be supplied still grows as $d^3$. Equating the two volumes gives

$$\dot\varepsilon=K\,\frac{\sigma\,\delta D_a\,\Omega_m}{kT\,d^3},\qquad
K\approx\frac{8\sqrt{2/3}\cdot3\sqrt3}{\pi}=\frac{24\sqrt2}{\pi}\approx11. \tag{3}$$

This is the Coble law. The power $-3$ does not rest on the sphere. Take any fixed grain shape and pulling direction for which boundaries must open or close. The opening speed scales as $\dot\varepsilon d$, and matter conservation makes it proportional to a second derivative of $\sigma_n$, which scales as $\sigma/d^2$. Hence $\dot\varepsilon\propto\sigma/d^3$, and shape and direction enter through $K$ alone.

### (c) The coefficient

**Spherical grain.** The guessed gradient can be replaced by the one that conservation demands. Volume arriving per unit area equals the opening speed:

$$w=-\Omega_m\nabla_s\!\cdot J=-\frac{\delta D_a\Omega_m}{kT}\nabla_s^2\sigma_n , \tag{4}$$

where $\nabla_s$ acts along the surface. For a function of $c$ alone,

$$\nabla_s^2P_2=\frac1{R^2}\frac{d}{dc}\left[(1-c^2)\,3c\right]=\frac{3-9c^2}{R^2}=-\frac{6}{R^2}P_2=-\frac{24}{d^2}P_2 .$$

The solution is therefore $\sigma_n=\sigma_0+AP_2$, and comparing (4) with (2) gives

$$\dot\varepsilon=\frac{24A\,\delta D_a\Omega_m}{kT\,d^3}. \tag{5}$$

The amplitude $A$ follows from mechanical equilibrium. The mean stress in a grain of volume $V$ is $\bar\sigma_{ij}=V^{-1}\oint t_ix_j\,dA$. Free sliding leaves no shear traction, so $t_i=\sigma_nn_i$, while $x_j=Rn_j$. The prefactor is $R\cdot2\pi R^2/V=3/2$. Averaging $n_x^2$ around the axis gives $(1-c^2)/2$, so that

$$\sigma=\bar\sigma_{zz}-\bar\sigma_{xx}=\frac32\int_{-1}^{1}\sigma_nP_2\,dc=\frac32\cdot\frac25A=\frac35A .$$

The trace gives $\sigma=\frac32\int\sigma_n\,dc=3\sigma_0$, hence $\sigma_0=\sigma/3$. With $A=5\sigma/3$, equation (5) becomes

$$\boxed{\;\dot\varepsilon=40\,\frac{\sigma\,\delta D_a\,\Omega_m}{kT\,d^3}\;} \tag{6}$$

The energy balance confirms the factors. The work done at the boundaries, halved because they are shared, is

$$\tfrac12\oint\sigma_nw\,dA=\tfrac12A\dot\varepsilon(2R)(2\pi R^2)\tfrac25=\tfrac45\pi R^3A\dot\varepsilon .$$

The applied stress does the work $V\sigma\dot\varepsilon=\frac43\pi R^3\cdot\frac35A\dot\varepsilon$, which is the same.

The crude estimate was low by a factor 3.7 for two reasons. The tension falls from pole to equator by $\frac32A=2.5\sigma$, not by $\sigma$. Moreover, its slope at $\theta_0$ is $3A\sin\theta_0\cos\theta_0/R=\sqrt2A/R$, which is 1.48 times the mean slope $\frac32A/(\pi R/2)$. The product $2.5\times1.48$ is 3.7.

**Cubic grains.** Spheres do not fill space. Cubes of side $L$, pulled along a cube edge, do, and they give one example of how shape moves $K$. The faces normal to the load open at $w=\dot\varepsilon L$ and the side faces close at $w/2$. Write $k=kT/(\delta D_a\Omega_m)$. By (4), $\nabla_s^2\sigma_n=-kw$ on the loaded faces and $+kw/2$ on the side faces. The applied stress is the difference between the mean tensions on the two kinds of face.

Suppose first that matter crosses each loaded edge at a uniform rate.

- On a loaded face, $\sigma_n=\text{const}-\frac{kw}{4}(x^2+y^2)$. The mean of $x^2+y^2$ is $L^2/6$ over the face and $L^2/3$ along its edges, so the face mean exceeds the edge mean by $kwL^2/24$.
- On a side face, $\sigma_n=\text{const}+\frac{kw}{4}z^2$. The edge value exceeds the face mean by $\frac{kw}{4}\left(\frac{L^2}{4}-\frac{L^2}{12}\right)=kwL^2/24$.

The sum is $\sigma=kwL^2/12$, or $\dot\varepsilon=12\,\sigma/(kL^3)$. This flow conserves matter, but its tension does not match point by point along the edges. The true flow dissipates least among those that conserve matter, so it needs no more stress, and 12 is a lower bound on the coefficient.

If matter could instead run freely along the edges of the loaded faces, the tension there would be uniform and the resistance could only fall. The side faces still contribute $kwL^2/24$. On a loaded face, solving $\nabla_s^2\sigma_n=-kw$ with uniform edge tension by a Fourier series puts the face mean $0.0351\,kwL^2$ above the edge value. The sum is $\sigma=0.0768\,kwL^2$, which gives an upper bound of 13.02. A numerical solution on the cube surface, with tension and flux continuous across the edges, gives about 12.6.

To compare with the sphere, set the volumes equal, $L^3=\pi d^3/6$. The cube coefficient becomes $12.6\times6/\pi\approx24$, which is 0.60 of the spherical value. This factor belongs to cubes pulled along an edge; it does not limit the effect of shape. If the same stacked cubes are pulled along a body diagonal, every face has $\cos\theta=1/\sqrt3$, so $P_2=0$ and by (2) no boundary opens or closes. The stack then extends by sliding alone, without diffusion: layers and rows of cubes slip past one another while the cubes rotate. Other space-filling shapes can be softer than the sphere at finite resistance too: for a packing of truncated octahedra, equation (4) solved by finite elements gives a coefficient of about 92 along [111] and 260 along [001] at equal grain volume, 2.3 to 6.5 times the spherical value. The prefactor in (6) is therefore an estimate for spherical grains, and a regular packing can be much softer.

### (d) Two limits of the law

**Lattice diffusion.** Matter can also pass through the grain. Take one species first, with lattice diffusivity $D_l$. Inside the sphere the steady potential is $\mu=\mu_0-\Omega_m\psi$, where $\psi$ obeys Laplace's equation and equals $\sigma_n$ at the surface. Thus $\psi=\sigma_0+A(r/R)^2P_2$. The outward volume flux at the surface is

$$\frac{D_l\Omega_m}{kT}\frac{\partial\psi}{\partial r}\bigg|_R=\frac{D_l\Omega_m}{kT}\frac{2A}{R}P_2 .$$

Each grain supplies half the opening, $w/2=\dot\varepsilon RP_2$. With $R=d/2$ and $A=5\sigma/3$,

$$\dot\varepsilon_l=\frac{8A\,D_l\Omega_m}{kT\,d^2}=\frac{40}{3}\,\frac{\sigma D_l\Omega_m}{kT\,d^2}. \tag{7}$$

This is Nabarro–Herring creep. Both paths are driven by the same surface potential, proportional to $P_2$, so their deliveries add. Writing (6) in the form of (7) shows that the boundary path is equivalent to a lattice diffusivity $3\delta D_b/d$. In an oxide the replacement

$$D_i\;\to\;D_{i,l}+\frac{3\delta D_i}{d}$$

is made for each ion before the two are combined as in (1). This requires neutrality only of the sum of the two paths: when the ions divide differently between them, a current circulates between lattice and boundary. For each ion, the boundary path dominates while $d\ll3\delta D_i/D_{i,l}$. The rate falls as $d^{-2}$ when the controlling ion moves mainly through the lattice, which is assured once $d$ is far above the crossover sizes of both ions. Between the two crossovers, the ion still on its boundary path can take over control and restore $d^{-3}$.

**Finite stress.** The exponential for $c_v$ was linearised. For a single controlling vacancy of fixed mobility it can be kept. Let $s=\sigma\Omega/kT$. Conservation is linear in $c_v$, so $c_v=c_0C(1+BP_2)$, and the rate is proportional to $CB$. In the linear theory $CB=5s/3$. The tension follows from the logarithm:

$$\frac{\sigma_n\Omega}{kT}=\ln C+BP_2-\tfrac12B^2P_2^2+\dots$$

Equilibrium requires $s=\frac32\int(\sigma_n\Omega/kT)P_2\,dc$. With $\int P_2^2\,dc=2/5$ and $\int P_2^3\,dc=4/35$,

$$s=\tfrac35\left(B-\tfrac17B^2\right)\;\Rightarrow\;B\approx\tfrac{5s}{3}\left(1+\tfrac{5s}{21}\right).$$

The mean tension gives $\ln C\approx s/3$ to first order. The rate is therefore the linear one multiplied by

$$\left(1+\tfrac s3\right)\left(1+\tfrac{5s}{21}\right)\approx1+\tfrac47s . \tag{8}$$

Both factors exceed one in tension: the mean vacancy content rises, and the logarithm requires a larger contrast $B$ to carry the same stress. For this vacancy model the linear law requires $s\ll1$. In a real oxide the condition can differ. If dopants fix the vacancy content, this source of non-linearity is absent. If boundaries create and absorb vacancies slowly, the rate can become non-linear in stress even at small $s$.

### (e) Fine-grained alumina

For Al$_2$O$_3$, $a=2$ and $b=3$. The rough inputs are $\delta=1.0$ nm and boundary diffusivities of $1.0\times10^{-14}$ m²/s for aluminium and $1.0\times10^{-15}$ m²/s for oxygen. Equation (1) gives

$$\frac1{D_a}=\frac{2}{10^{-14}}+\frac{3}{10^{-15}}=3.2\times10^{15}\ \text{s/m}^2,\qquad D_a=3.125\times10^{-16}\ \text{m}^2/\text{s}.$$

The slow-oxygen limit $D_O/3=3.33\times10^{-16}$ m²/s is close, so oxygen controls the rate with these inputs.

The volume per oxygen ion, from the room-temperature density, is 0.0141 nm³; thermal expansion to 1473 K would raise it, and with it $s$ and the rate, by about 3 %. The stress does the work 0.00883 eV per oxygen ion, and $kT=0.1269$ eV, so $s=0.0696$. A formula unit holds three oxygen ions, hence $\sigma\Omega_m/kT=0.209$. Equation (6) gives

$$\dot\varepsilon=40\times0.209\times\frac{(10^{-9}\,\text{m})(3.125\times10^{-16}\,\text{m}^2/\text{s})}{(10^{-6}\,\text{m})^3}\approx2.6\times10^{-6}\ \text{s}^{-1}.$$

In one hour the strain is 0.94 %.

A second time scale follows if the specimen is held at fixed length after loading. Creep then replaces elastic strain, $\dot\sigma=-E\dot\varepsilon$. If the steady law $\dot\varepsilon\propto\sigma$ is taken to hold throughout, the stress decays exponentially with the time $\tau=\sigma/(E\dot\varepsilon)$. With a rough modulus $E=340$ GPa, that of the oxide without boundary sliding, the elastic strain is 0.029 %, and $\tau$ is about 110 s. Free sliding also makes the polycrystal elastically softer. For spherical grains and a Poisson ratio of 0.24 the effective modulus is about $0.59E$, which lengthens $\tau$ to about 190 s. The times in the table below use the full $E$; sliding lengthens each of them by the same factor, about 1.7.

The table varies the grain size at fixed temperature, stress and diffusivities. The cube column uses equal grain volume.

| $d$ (µm) | $\dot\varepsilon$, sphere (s⁻¹) | $\dot\varepsilon$, cube (s⁻¹) | $\tau$ with full $E$, sphere (s) |
|---|---|---|---|
| 0.5 | $2.1\times10^{-5}$ | $1.3\times10^{-5}$ | 14 |
| 1.0 | $2.6\times10^{-6}$ | $1.6\times10^{-6}$ | 110 |
| 2.0 | $3.3\times10^{-7}$ | $2.0\times10^{-7}$ | 900 |

Each doubling of $d$ slows creep eightfold. An error of 20 % in grain size, from 1.0 to 1.2 µm, already lowers the rate by a factor $1.2^3\approx1.7$, as much as the change from sphere to cube.

Other influences on the rate are of very different size:

- Lattice diffusion adds about 0.005 % to the rate, for rough lattice diffusivities of $10^{-20}$ m²/s (Al) and $10^{-22}$ m²/s (O). For oxygen, the boundary path is worth $3\delta D_O/d=3\times10^{-18}$ m²/s.
- Finite stress would raise the rate by 4 %, in agreement with $\frac47s$, if the oxygen vacancies followed the single-species law of (d). If dopants fix the vacancy content, this correction vanishes.
- Temperature matters far more. With a rough activation energy of 4.3 eV for both ions, the rate at 1373 K is 0.091 of that at 1473 K, at the same stress and grain size.
- Resistance to sliding, or boundaries that create and absorb vacancies slowly, would consume part of the driving work and lower the rate. A spread of grain sizes would also change it. None of these is sized here.

**Comparison with a real scale.** Protective alumina scales on heat-resistant alloys serve at temperatures of this order and can have grains of about a micrometre. The diffusivities are the least certain inputs: they depend on dopants and impurities, and a tenfold change in both moves the rate tenfold. A growing scale also breaks the assumption of a uniform surrounding oxygen pressure. For rough oxygen pressures of 0.2 bar outside and $10^{-26}$ bar at the metal, the potential drop per oxygen ion is $\frac12kT\ln(p_{\text{out}}/p_{\text{in}})=3.70$ eV, about 420 times the stress term of 0.00883 eV. This is a ratio of driving energies, not a correction factor for creep. The oxygen drop is spread over the thickness of the scale and the stress term over a single grain, so in a scale thicker than about a fifth of the grain size the gradients differ by less than this ratio; against the steepest stress gradient in a 1 µm grain the factor is about 84 for a scale 1 µm thick and 28 for 3 µm. In a scale a few micrometres thick, growth can still drive ion fluxes much larger than those caused by stress, and can deposit oxide inside the boundaries and so create stress; how far this moves the strain rate cannot be found from the present model. The value $2.6\times10^{-6}$ s⁻¹ is therefore a rough estimate for spherical grains with the stated diffusivities in a uniform atmosphere, not a prediction for a scale while it grows. The remaining inputs and intermediate values are listed in the numerical output.

## Table of computed values

```
INPUTS (rough typical values, alumina)
temperature                       1473 K
thermal energy kT                 0.1269 eV
stress                            100 MPa
grain diameter                    1.0 um
boundary width                    1.0 nm
boundary diffusivity Al           1.0e-14 m2/s
boundary diffusivity O            1.0e-15 m2/s
lattice diffusivity Al            1.0e-20 m2/s
lattice diffusivity O             1.0e-22 m2/s
density                           3990 kg/m3
molar mass                        101.96 g/mol
Young modulus                     340 GPa
activation energy                 4.3 eV
oxygen pressure outside, inside   0.2, 1e-26 bar
COEFFICIENTS
crude balance                     10.80
sphere, numerical                 40.0000
P2 amplitude / applied stress     1.6667
cube, on edge length              12.56
cube bounds                       12.00 to 13.02
cube, on equal-volume diameter    24.0
cube / sphere at equal volume     0.60
power of grain size, cubes        -3.0000
lattice path, sphere              13.333
EXAMPLE
volume per formula unit           0.04243 nm3
volume per oxygen ion             0.01414 nm3
coupled diffusivity Da            3.125e-16 m2/s
slow-oxygen limit D_O/3           3.333e-16 m2/s
strain rate                       2.608e-06 1/s
strain in one hour                0.939 %
strain rate at 0.5 um             2.087e-05 1/s
strain rate at 2.0 um             3.260e-07 1/s
NEGLECTED EFFECTS
strain rate with cube coefficient 1.564e-06 1/s
lattice diffusion adds            0.0052 %
stress * volume / kT              0.0696
finite-stress factor              1.0404
elastic strain                    0.0294 %
elastic relaxation time           113 s
rate factor at 1373 K             0.0910
stress drive per oxygen ion       0.00883 eV
oxygen-potential drop, scale      3.70 eV
ratio of the two drives           419
```
